# Why a spin-conserving Bethe-Salpeter calculation on the M_S=1 triplet reference misses the singlets of an e² centre: a numerical check

```python
"""Multiplets of a two-electron e shell: which BSE channel contains them?

Result under test: a spin-conserving BSE on the M_S=1 triplet reference has no
singlet roots. Spin flips inside the e shell give 0, 2K, 2K, 4K (3A2, 1E, 1A1).
Model: four electrons on a triangle; hopping t, on-site repulsion U0,
intersite repulsion V, all in eV. Orbitals: a (filled), x and y (the e shell).
K=(xy|xy), u=U0-V, g=3t. v is the bare and W the static screened interaction.
BSE matrices use the Tamm-Dancoff approximation. Spin 0 is up, spin 1 is down.
"""
import numpy as np

t, U0, V = 1.0, 2.5, 1.0
A, X, Y = 0, 1, 2
UP, DN = 0, 1
orb = np.array([[1, 1, 1], [2, -1, -1], [0, 1, -1]], float)
orb /= np.linalg.norm(orb, axis=1)[:, None]

# Fermion operators on the full 64-dimensional Fock space.
lower, parity, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)


def fermion(k):
    out = np.eye(1)
    for m in range(6):
        out = np.kron(out, parity if m < k else lower if m == k else one)
    return out


c = [[fermion(2 * i + s) for s in (UP, DN)] for i in range(3)]
d = [[sum(orb[p, i] * c[i][s] for i in range(3)) for s in (UP, DN)]
     for p in range(3)]
num = [[c[i][s].T @ c[i][s] for s in (UP, DN)] for i in range(3)]
n_up, n_dn = (sum(num[i][s] for i in range(3)) for s in (UP, DN))
s_plus = sum(c[i][UP].T @ c[i][DN] for i in range(3))
s_z = (n_up - n_dn) / 2
s2 = s_plus.T @ s_plus + s_z @ s_z + s_z


def hamiltonian(hop):
    h = np.zeros((64, 64))
    for i in range(3):
        h += U0 * num[i][UP] @ num[i][DN]
        for j in range(3):
            if i != j:
                h -= hop * sum(c[i][s].T @ c[j][s] for s in (UP, DN))
                h += 0.5 * V * (num[i][UP] + num[i][DN]) @ (num[j][UP] + num[j][DN])
    return h


def sector(nu, nd):
    keep = (np.abs(np.diag(n_up) - nu) < 1e-9) & (np.abs(np.diag(n_dn) - nd) < 1e-9)
    return np.eye(64)[:, keep]


def spin_states(h, spin_square):
    """Eigenstates of h with M_S=0 and the given value of S^2."""
    b = sector(2, 2)
    val, vec = np.linalg.eigh(b.T @ s2 @ b)
    b = b @ vec[:, np.abs(val - spin_square) < 1e-8]
    e, q = np.linalg.eigh(b.T @ h @ b)
    return e, b @ q


def determinant(occ):
    state = np.eye(64)[:, 0]
    for p, s in reversed(occ):
        state = d[p][s].T @ state
    return state


def integral(p, q, r, s, m):
    return (orb[p] * orb[q]) @ m @ (orb[r] * orb[s])


def orbital_energy(p, s, occ, hop, v, w):
    """Hartree with v plus screened exchange with w; a uniform shift is omitted."""
    e = -2 * hop if p == A else hop
    for q, sq in occ:
        e += integral(p, p, q, q, v)
        if sq == s:
            e -= integral(p, q, p, q, w)
    return e


def bse(pairs, occ, hop, v, w, w_energy=None):
    """Pairs are (i, spin of i, a, spin of a)."""
    we = w if w_energy is None else w_energy
    m = np.zeros((len(pairs), len(pairs)))
    for k, (i, si, a, sa) in enumerate(pairs):
        for l, (j, sj, b, sb) in enumerate(pairs):
            if k == l:
                m[k, l] += (orbital_energy(a, sa, occ, hop, v, we)
                            - orbital_energy(i, si, occ, hop, v, we))
            if si == sa and sj == sb:
                m[k, l] += integral(i, a, j, b, v)
            if si == sj and sa == sb:
                m[k, l] -= integral(i, j, a, b, w)
    return m


def excited(pairs, state):
    return np.array([d[a][sa].T @ d[i][si] @ state for i, si, a, sa in pairs]).T


def close(p, q, tol=1e-9):
    return np.allclose(p, q, rtol=0, atol=tol)


def text(values):
    return " ".join(f"{z + 0.0:.4f}" for z in np.round(values, 10))


v = V * np.ones((3, 3)) + (U0 - V) * np.eye(3)
u, g = U0 - V, 3 * t
H = hamiltonian(t)
high = [(A, UP), (X, UP), (Y, UP), (A, DN)]
ref = determinant(high)
e_ref = ref @ H @ ref
assert close(H @ ref, e_ref * ref) and close(s2 @ ref, 2 * ref)

# Shell integrals and the symmetry relation U-U'=2K.
U, Up, K = (integral(X, X, X, X, v), integral(X, X, Y, Y, v),
            integral(X, Y, X, Y, v))
assert close(U - Up, 2 * K) and close(K, u / 6)

# Exact spectrum, compared with the symmetry-reduced two-by-two matrices.
e_s, psi_s = spin_states(H, 0)
e_t, psi_t = spin_states(H, 2)
e_s, e_t = e_s - e_ref, e_t - e_ref


def reduced_singlets(gap):
    r = np.sqrt(2) * u / 3
    e = np.linalg.eigvalsh([[u / 3, r], [r, gap + 2 * u / 3]])
    a1 = np.linalg.eigvalsh([[2 * u / 3, r], [r, 2 * gap + u / 3]])
    return e, a1


ex_e, ex_a = reduced_singlets(g)
assert close(e_s, np.sort(np.concatenate([ex_e, ex_e, ex_a])))
assert close(e_t, [0, g, g]) and e_s[0] > 0

# Spin-conserving channel: entire M_S=1 space and BSE matrix.
conserving = [(A, DN, X, DN), (A, DN, Y, DN)]
b1 = sector(3, 1)
e_m1 = np.linalg.eigvalsh(b1.T @ H @ b1) - e_ref
s2_m1 = np.linalg.eigvalsh(b1.T @ s2 @ b1)
dets = excited(conserving, ref)
mat_c = bse(conserving, high, t, v, v)
assert close(mat_c, dets.T @ H @ dets - e_ref * np.eye(2))
assert s2_m1.min() > 2 - 1e-9 and close(e_m1, e_t)
overlap = np.abs(psi_s.T @ np.column_stack([ref, dets])).max()
assert overlap < 1e-12

# Spin-flip channel, first in the shell and then including the a orbital.
shell = [(X, UP, X, DN), (Y, UP, Y, DN), (X, UP, Y, DN), (Y, UP, X, DN)]
full = shell + [(A, UP, X, DN), (A, UP, Y, DN)]
for pairs in (shell, full):
    q = excited(pairs, ref)
    assert close(bse(pairs, high, t, v, v),
                 q.T @ H @ q - e_ref * np.eye(len(pairs)))
sf_shell = np.linalg.eigvalsh(bse(shell, high, t, v, v))
sf_full, coeff = np.linalg.eigh(bse(full, high, t, v, v))
assert close(sf_shell, [0, 2 * K, 2 * K, 4 * K])
half = np.linalg.eigvalsh([[u / 3, u / 3], [u / 3, g + u / 3]])
assert close(sf_full, np.sort([0, 4 * K, *half, *half]))
q_shell, q_full = excited(shell, ref), excited(full, ref)
sf_states = q_full @ coeff
sf_s2 = np.einsum("ik,ij,jk->k", sf_states, s2, sf_states)
assert sf_s2[1] > 1e-3 and abs(sf_s2[3]) < 1e-9
outside_shell = 1 - np.sum((q_shell.T @ psi_s) ** 2, axis=0)
outside_full = 1 - np.sum((q_full.T @ psi_s) ** 2, axis=0)
e4 = determinant([(X, UP), (Y, UP), (X, DN), (Y, DN)])
assert close(outside_full[2], (e4 @ psi_s[:, 2]) ** 2)

# Spin-conserving shell excitations of two M_S=0 references.
other = {}
for name, occ, pairs in (
        ("x-up y-down", [(A, UP), (X, UP), (A, DN), (Y, DN)],
         [(X, UP, Y, UP), (Y, DN, X, DN)]),
        ("x-up x-down", [(A, UP), (X, UP), (A, DN), (X, DN)],
         [(X, UP, Y, UP), (X, DN, Y, DN)])):
    r0 = determinant(occ)
    e0 = r0 @ H @ r0
    q = excited(pairs, r0)
    m = bse(pairs, occ, t, v, v)
    assert close(m, q.T @ H @ q - e0 * np.eye(2))
    roots, vec = np.linalg.eigh(m)
    states = q @ vec
    spins = np.einsum("ik,ij,jk->k", states, s2, states)
    other[name] = (e0 - e_ref, roots, spins)
assert close(other["x-up y-down"][0], K)
assert close(other["x-up y-down"][1], [K, 3 * K])
assert close(other["x-up y-down"][2], [0, 0])
assert close(other["x-up x-down"][0], 3 * K)
assert close(other["x-up x-down"][1], [-3 * K, -K])
assert close(other["x-up x-down"][2], [2, 0])

# Static RPA screening by the only spin-conserving transitions, a-down to e-down.
gap_hf = (orbital_energy(X, DN, high, t, v, v)
          - orbital_energy(A, DN, high, t, v, v))
P = -2 / gap_hf * sum(np.outer(orb[A] * orb[e], orb[A] * orb[e]) for e in (X, Y))
W = np.linalg.solve(np.eye(3) - v @ P, v)
u_w = W[0, 0] - W[0, 1]
K_w = integral(X, Y, X, Y, W)
assert close(gap_hf, g + V) and close(u_w, u / (1 + 2 * u / (3 * gap_hf)))
w_shell = np.linalg.eigvalsh(bse(shell, high, t, v, W))
w_full = np.linalg.eigvalsh(bse(full, high, t, v, W))
w_cons = np.linalg.eigvalsh(bse(conserving, high, t, v, W))
w_mixed = np.linalg.eigvalsh(bse(shell, high, t, v, W, w_energy=v))
splitting = (orbital_energy(X, DN, high, t, v, W)
             - orbital_energy(X, UP, high, t, v, W))
assert close(splitting, integral(X, X, X, X, W) + K_w)
assert close(w_shell, [0, 2 * K_w, 2 * K_w, 4 * K_w]) and abs(w_full[0]) < 1e-9
assert close(w_mixed - w_mixed[0], w_shell) and w_mixed[0] > 1e-3
assert close(w_cons, g + (u - u_w) / 3)

print(f"Inputs t, U0, V (eV): {text([t, U0, V])}")
print(f"u = U0-V and one-electron gap g = 3t (eV): {text([u, g])}")
print(f"Shell integrals U, U', K (eV): {text([U, Up, K])}")
print(f"Exact triplets, M_S=0 (eV): {text(e_t)}")
print(f"Exact singlets (eV): {text(e_s)}")
print(f"All M_S=1 energies (eV): {text(e_m1)}")
print(f"S^2 values in M_S=1 space: {text(s2_m1)}")
print(f"Spin-conserving BSE, W=v (eV): {text(np.linalg.eigvalsh(mat_c))}")
print(f"Largest singlet overlap below 1e-12: {overlap < 1e-12}")
print(f"Shell spin-flip BSE, W=v (eV): {text(sf_shell)}")
print(f"Full spin-flip BSE, W=v (eV): {text(sf_full)}")
print(f"S^2 of full spin-flip roots: {text(sf_s2)}")
print(f"Lowest 1E, 1A1 weight outside shell: {text(outside_shell[[0, 2]])}")
print(f"Same weights outside full flip space: {text(outside_full[[0, 2]])}")
for name, (e0, roots, spins) in other.items():
    print(f"Reference {name}, energy above 3A2 (eV): {e0:.4f}")
    print(f"  BSE roots from that reference (eV): {text(roots)}")
    print(f"  S^2 of these roots: {text(spins)}")
print(f"Hartree-Fock a-e gap, spin down (eV): {gap_hf:.4f}")
print(f"Screened on-site, intersite W (eV): {text([W[0, 0], W[0, 1]])}")
print(f"u_W, K_W, spin splitting (eV): {text([u_w, K_w, splitting])}")
print(f"Shell spin-flip BSE, RPA W (eV): {text(w_shell)}")
print(f"Full spin-flip BSE, RPA W (eV): {text(w_full)}")
print(f"Spin-conserving BSE, RPA W (eV): {text(w_cons)}")
print(f"Shell flips, bare energies with W kernel (eV): {text(w_mixed)}")

# The isolated-shell result must be approached as the a-e gap grows.
print("Gap g; exact 1E, 1A1; full-flip 1E, 1A1 (eV):")
errors = []
for hop in (1.0, 2.0, 4.0, 8.0):
    h = hamiltonian(hop)
    base = ref @ h @ ref
    es = spin_states(h, 0)[0] - base
    re, ra = reduced_singlets(3 * hop)
    assert close(es, np.sort(np.concatenate([re, re, ra])))
    flips = np.linalg.eigvalsh(bse(full, high, hop, v, v))
    errors.append([2 * K - es[0], 4 * K - es[2]])
    print("  " + text([3 * hop, es[0], es[2], flips[1], flips[3]]))
errors = np.array(errors)
assert np.all(errors > 0) and np.all(np.diff(errors, axis=0) < 0)
print(f"Shell errors 1E, 1A1 at largest gap (eV): {text(errors[-1])}")
print("checks complete")
```

Printed output:

```
Inputs t, U0, V (eV): 1.0000 2.5000 1.0000
u = U0-V and one-electron gap g = 3t (eV): 1.5000 3.0000
Shell integrals U, U', K (eV): 1.7500 1.2500 0.2500
Exact triplets, M_S=0 (eV): 0.0000 3.0000 3.0000
Exact singlets (eV): 0.3625 0.3625 0.9105 4.1375 4.1375 6.5895
All M_S=1 energies (eV): 0.0000 3.0000 3.0000
S^2 values in M_S=1 space: 2.0000 2.0000 2.0000
Spin-conserving BSE, W=v (eV): 3.0000 3.0000
Largest singlet overlap below 1e-12: True
Shell spin-flip BSE, W=v (eV): 0.0000 0.5000 0.5000 1.0000
Full spin-flip BSE, W=v (eV): 0.0000 0.4189 0.4189 1.0000 3.5811 3.5811
S^2 of full spin-flip roots: 2.0000 0.0257 0.0257 0.0000 0.9743 0.9743
Lowest 1E, 1A1 weight outside shell: 0.0364 0.0158
Same weights outside full flip space: 0.0182 0.0158
Reference x-up y-down, energy above 3A2 (eV): 0.2500
  BSE roots from that reference (eV): 0.2500 0.7500
  S^2 of these roots: 0.0000 0.0000
Reference x-up x-down, energy above 3A2 (eV): 0.7500
  BSE roots from that reference (eV): -0.7500 -0.2500
  S^2 of these roots: 2.0000 0.0000
Hartree-Fock a-e gap, spin down (eV): 4.0000
Screened on-site, intersite W (eV): 2.3000 1.1000
u_W, K_W, spin splitting (eV): 1.2000 0.2000 1.9000
Shell spin-flip BSE, RPA W (eV): 0.0000 0.4000 0.4000 0.8000
Full spin-flip BSE, RPA W (eV): 0.0000 0.3476 0.3476 0.8000 3.4524 3.4524
Spin-conserving BSE, RPA W (eV): 3.1000 3.1000
Shell flips, bare energies with W kernel (eV): 0.1000 0.5000 0.5000 0.9000
Gap g; exact 1E, 1A1; full-flip 1E, 1A1 (eV):
  3.0000 0.3625 0.9105 0.4189 1.0000
  6.0000 0.4240 0.9567 0.4586 1.0000
  12.0000 0.4601 0.9787 0.4792 1.0000
  24.0000 0.4796 0.9895 0.4896 1.0000
Shell errors 1E, 1A1 at largest gap (eV): 0.0204 0.0105
checks complete
```
